# Silicon Delta valleys under biaxial strain in the (111) plane: verification in Python

```python
"""
Result under test: equal biaxial strain in the silicon (111) plane leaves all
six Delta valleys degenerate, so each holds 1/6 of the electrons in equilibrium.
Symbols: strain = symmetric tensor in cubic axes; normal = film normal;
xi_u, xi_d = valley deformation potentials; E00 = tunnelling energy scale.
The band test is an empirical-pseudopotential model with rough silicon form
factors. It works in Hartree atomic units; the contact example uses SI and eV.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize
from scipy.special import expit

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0]
identity = np.eye(3)
n111 = np.ones(3) / np.sqrt(3)
n001 = np.array([0.0, 0.0, 1.0])

# Rough silicon inputs
c11, c12, c44 = 166.0, 64.0, 80.0          # GPa
xi_u, xi_d = 9.0, 1.0                      # eV
m_long, m_trans = 0.92, 0.19               # free-electron masses
eps_r = 11.7
lattice_nm = 0.543
# Chosen example
e_par = 0.01
temperature = 300.0                        # K
donors_cm3 = 1e20
barrier = 0.6                              # eV
kt = const.k * temperature / const.e       # eV


# ---------- elasticity: film with a traction-free surface ----------
def stress(strain):
    diagonal = np.diag(np.diag(strain))
    return (c12 * np.trace(strain) * identity + (c11 - c12) * diagonal
            + 2 * c44 * (strain - diagonal))


def film_strain(normal, in_plane):
    """Add the out-of-plane strain that makes the surface traction vanish."""
    modes = [(np.outer(b, normal) + np.outer(normal, b)) / 2 for b in identity]
    matrix = np.column_stack([stress(m) @ normal for m in modes])
    weights = np.linalg.solve(matrix, -stress(in_plane) @ normal)
    return in_plane + sum(w * m for w, m in zip(weights, modes))


def biaxial(normal, e):
    return film_strain(normal, e * (identity - np.outer(normal, normal)))


strain111 = biaxial(n111, e_par)
strain001 = biaxial(n001, e_par)
perp111 = n111 @ strain111 @ n111
perp001 = n001 @ strain001 @ n001
bulk3 = c11 + 2 * c12
assert np.isclose(perp111, -e_par * (2 * bulk3 - 4 * c44) / (bulk3 + 4 * c44))
assert np.isclose(perp001, -2 * e_par * c12 / c11)
diag111 = (2 * e_par + perp111) / 3
shear111 = (perp111 - e_par) / 3
assert np.allclose(np.diag(strain111), diag111)
assert np.allclose(strain111[np.triu_indices(3, 1)], shear111)

in1 = np.array([1.0, -1.0, 0.0]) / np.sqrt(2)
in2 = np.array([-1.0, -1.0, 2.0]) / np.sqrt(6)


def unequal111(e1, e2):
    return film_strain(n111, e1 * np.outer(in1, in1) + e2 * np.outer(in2, in2))


strain_unequal = unequal111(e_par, 0.9 * e_par)
miscut_deg = 4.0
angle = np.radians(miscut_deg)
strain_miscut = biaxial(np.cos(angle) * n111 + np.sin(angle) * in2, e_par)

# ---------- symmetry: orbits of the six valleys ----------
valleys = np.vstack([identity, -identity])
cubic_ops = [np.diag(signs) @ identity[list(perm)]
             for perm in itertools.permutations(range(3))
             for signs in itertools.product((1, -1), repeat=3)]


def keeping(strain):
    return [r for r in cubic_ops if np.allclose(r @ strain @ r.T, strain,
                                              rtol=0, atol=1e-12)]


def orbit_sizes(ops):
    orbits = {frozenset(tuple(int(round(x)) for x in r @ v) for r in ops)
              for v in valleys}
    return sorted(len(o) for o in orbits)


ops111, ops001 = keeping(strain111), keeping(strain001)
orbits111, orbits001 = orbit_sizes(ops111), orbit_sizes(ops001)
orbits_unequal = orbit_sizes(keeping(strain_unequal))
contact_ops = [r for r in ops111 if np.allclose(r @ n111, n111)]
orbits_contact = orbit_sizes(contact_ops)
# Time reversal sends k to -k without reversing the contact normal.
orbits_contact_t = orbit_sizes(contact_ops + [-r for r in contact_ops])
assert len(cubic_ops) == 48 and orbits111 == [6]
assert orbits001 == [2, 4] and orbits_unequal == [2, 4]
assert orbits_contact == [3, 3] and orbits_contact_t == [6]

# ---------- band structure of the strained crystal ----------
a_bohr = lattice_nm * 1e-9 / BOHR
k_unit = 2 * np.pi / a_bohr
g_int = np.array([g for g in itertools.product(range(-5, 6), repeat=3)
                  if len({x % 2 for x in g}) == 1 and np.dot(g, g) <= 24], float)
# Form factors in Ry against squared wave number in units of k_unit squared
form_factor = CubicSpline([0, 3, 8, 11, 16, 19],
                          [-0.6, -0.21, 0.04, 0.08, 0.0, 0.0],
                          bc_type=((2, 0.0), (1, 0.0)))
sublattice_relaxation = 0.5


def make_band(strain):
    """Return a function giving energy and k-gradient of the fifth band."""
    deform = identity + strain
    g = k_unit * g_int @ np.linalg.inv(deform)
    shear = np.array([strain[1, 2], strain[0, 2], strain[0, 1]])
    bond = (deform @ np.full(3, a_bohr / 4)
            - sublattice_relaxation * a_bohr / 2 * shear)
    q = g[:, None, :] - g[None, :, :]
    q2 = np.sum(q**2, axis=2) / k_unit**2
    v = np.where((q2 > 1e-9) & (q2 < 19), form_factor(np.minimum(q2, 19)), 0)
    potential = 0.5 * v * np.cos(q @ bond / 2) / np.linalg.det(deform)

    def band(k):
        kg = k + g
        h = potential + np.diag(0.5 * np.sum(kg**2, axis=1))
        energy, vec = eigh(h, subset_by_index=[4, 4])
        return energy[0], vec[:, 0]**2 @ kg
    return band


def find_minima(strain, which=range(6)):
    """Valley energies in eV, positions, and inverse masses along [111]."""
    band = make_band(strain)
    energies, positions, inverse_masses = [], [], []
    for i in which:
        start = np.linalg.inv(identity + strain) @ (0.85 * k_unit * valleys[i])
        fit = minimize(band, start, jac=True, method="BFGS",
                       options={"gtol": 1e-7})
        assert np.linalg.norm(band(fit.x)[1]) < 1e-5
        assert np.linalg.norm(fit.x - start) < 0.2 * k_unit
        step = 2e-3
        change = band(fit.x + step * n111)[1] - band(fit.x - step * n111)[1]
        energies.append(fit.fun * HARTREE_EV)
        positions.append(fit.x)
        inverse_masses.append(change @ n111 / (2 * step))
    return np.array(energies), np.array(positions), np.array(inverse_masses)


e_zero, k_zero, inv_zero = find_minima(np.zeros((3, 3)))
e_111, k_111, inv_111 = find_minima(strain111)
e_111c, _, _ = find_minima(-strain111)
e_001, _, _ = find_minima(strain001)
spread111, spread111c, spread001 = np.ptp(e_111), np.ptp(e_111c), np.ptp(e_001)
assert max(np.ptp(e_zero), spread111, spread111c) < 1e-6
assert spread001 > 0.01
assert np.ptp(inv_111) / np.mean(inv_111) < 1e-3

# Projection of the unstrained mass ellipsoid on the contact normal
band_zero = make_band(np.zeros((3, 3)))
axis_inverse = [(band_zero(k_zero[2] + 2e-3 * u)[1]
                 - band_zero(k_zero[2] - 2e-3 * u)[1]) @ u / 4e-3
                for u in identity]
assert np.isclose(inv_zero[2], (axis_inverse[2] + 2 * axis_inverse[0]) / 3,
                  rtol=1e-2)


def odd_split(strain):
    """Part of E_z - E_x that is odd in strain, in eV."""
    plus, minus = (find_minima(s * strain, (0, 2))[0] for s in (1, -1))
    return ((plus[1] - plus[0]) - (minus[1] - minus[0])) / 2


tetragonal = 0.001 * np.diag([-0.5, -0.5, 1.0])
xi_u_model = odd_split(tetragonal) / 0.0015
test_strain = unequal111(0.001, 0.0)
split_model = odd_split(test_strain)
split_linear = xi_u_model * (test_strain[2, 2] - test_strain[0, 0])
assert np.isclose(split_model, split_linear, rtol=0.02)

# Shear alone: compare full strain with its diagonal part
e_diag = find_minima(np.diag(np.diag(strain111)), (0,))[0][0]
shear_shift = e_111[0] - e_diag

# ---------- equilibrium occupation of the x, y and z valley pairs ----------
mass_dos = (m_long * m_trans**2) ** (1 / 3)
nc_valley = 2 * (mass_dos * const.m_e * const.k * temperature
                 / (2 * np.pi * const.hbar**2)) ** 1.5 * 1e-6   # cm^-3
u_grid = np.linspace(0, 10, 2001)


def fermi_half(eta):
    return 4 / np.sqrt(np.pi) * trapezoid(u_grid**2 * expit(eta - u_grid**2),
                                          u_grid)


def occupation(pair_energies, density):
    """Fractions in the three pairs and Fermi level above the lowest edge."""
    edges = np.asarray(pair_energies) - np.min(pair_energies)

    def counts(ef):
        return np.array([2 * nc_valley * fermi_half((ef - e) / kt)
                         for e in edges])
    ef = brentq(lambda x: counts(x).sum() / density - 1, -1.0, 1.0)
    return counts(ef) / density, ef


def strained_occupation(strain, density=donors_cm3):
    return occupation(xi_u * np.diag(strain), density)


frac111, fermi111 = strained_occupation(strain111)
frac001, fermi001 = strained_occupation(strain001)
frac_unequal, _ = strained_occupation(strain_unequal)
frac_miscut, _ = strained_occupation(strain_miscut)
frac_band, _ = occupation(e_111[:3], donors_cm3)
assert np.allclose(frac111, 1 / 3) and np.allclose(frac_band, 1 / 3, atol=1e-5)
dilute, _ = strained_occupation(strain001, 1e14)
boltzmann = np.exp(-xi_u * np.diag(strain001) / kt)
assert np.allclose(dilute, boltzmann / boltzmann.sum(), atol=1e-4)
assert frac001[2] > 0.5
split001 = xi_u * (strain001[2, 2] - strain001[0, 0])
split_unequal = xi_u * (strain_unequal[2, 2] - strain_unequal[0, 0])
split_miscut = xi_u * (strain_miscut[2, 2] - strain_miscut[0, 0])

# ---------- tunnelling at the contact ----------
permittivity = eps_r * const.epsilon_0
donors = donors_cm3 * 1e6
mass_normal = 3 / (1 / m_long + 2 / m_trans)


def e00(mass):
    return const.hbar / 2 * np.sqrt(donors / (mass * const.m_e * permittivity))


def width(bending):
    return np.sqrt(2 * permittivity * bending / (const.e * donors))


def wkb_exponent(mass, fermi=0.0):
    """Minus log transmission at the Fermi level, which is fermi above the edge."""
    bending = barrier + fermi
    w = width(bending)
    end = 1 - np.sqrt(fermi / bending)
    integral = quad(lambda s: np.sqrt(max(bending * (1 - s)**2 - fermi, 0)),
                    0, end)[0]
    return 2 * w * np.sqrt(2 * mass * const.m_e * const.e) / const.hbar * integral


for mass in (mass_normal, m_long, m_trans):
    assert np.isclose(wkb_exponent(mass), barrier / e00(mass), rtol=1e-6)
exponent_edge = wkb_exponent(mass_normal)
exponent_fermi = wkb_exponent(mass_normal, fermi111)
common_shift = (xi_d + xi_u / 3) * np.trace(strain111)
mass_ratio = np.mean(inv_zero) / np.mean(inv_111)
peak_field = 2 * barrier / width(barrier)
image_lowering = np.sqrt(const.e * peak_field / (4 * np.pi * permittivity))

# ---------- report ----------
print(f"Elastic constants C11, C12, C44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"Deformation potentials Xi_u, Xi_d: {xi_u:.1f}, {xi_d:.1f} eV")
print(f"Masses m_l, m_t: {m_long:.2f}, {m_trans:.2f} m_e")
print(f"Relative permittivity: {eps_r:.1f}; lattice constant: {lattice_nm:.3f} nm")
print(f"Temperature: {temperature:.0f} K; kT: {1000*kt:.2f} meV")
print(f"Donors: {donors_cm3:.1e} cm^-3; barrier: {barrier:.2f} eV")
print(f"In-plane strain: {100*e_par:.2f} %")
print(f"Normal strain, (111) film: {100*perp111:.3f} %")
print(f"Normal strain, (001) film: {100*perp001:.3f} %")
print(f"(111) diagonal strain d: {100*diag111:.3f} %")
print(f"(111) shear strain s: {100*shear111:.3f} %")
print(f"Operations kept, (111) and (001): {len(ops111)}, {len(ops001)}")
print(f"Valley orbits, (111) film: {orbits111}")
print(f"Valley orbits, (001) film: {orbits001}")
print(f"Valley orbits, unequal (111) strain: {orbits_unequal}")
print(f"Contact operations: {len(contact_ops)}; orbits: {orbits_contact}")
print(f"Contact orbits with time reversal: {orbits_contact_t}")
print(f"Band model: plane waves: {len(g_int)}")
print(f"Band model: unstrained minimum: {k_zero[2,2]/k_unit:.3f} x 2pi/a")
print(f"Band model: (111) spread below 1e-6 eV: {spread111 < 1e-6}")
print(f"Band model: compressed (111) below 1e-6 eV: {spread111c < 1e-6}")
print(f"Band model: (001) valley splitting: {1000*spread001:.1f} meV")
print(f"Band model: Xi_u: {xi_u_model:.2f} eV")
print(f"Band model: unequal-strain test split: {1000*split_model:.3f} meV")
print(f"Linear formula for the same split: {1000*split_linear:.3f} meV")
print(f"Band model: common shift from shear: {1000*shear_shift:.2f} meV")
print(f"Band model: normal mass, no strain: {1/np.mean(inv_zero):.4f} m_e")
print(f"Band model: normal mass, (111) strain: {1/np.mean(inv_111):.4f} m_e")
print(f"Density of states per valley Nc: {nc_valley:.3e} cm^-3")
print(f"(111) fraction in each valley: {frac111[0]/2:.4f}")
print(f"(111) Fermi level above band edge: {1000*fermi111:.1f} meV")
print(f"(001) z-pair shift relative to others: {1000*split001:.1f} meV")
print(f"(001) fraction in z pair: {frac001[2]:.4f}")
print(f"(001) Fermi level above lowest edge: {1000*fermi001:.1f} meV")
print(f"10% unequal strain: z-pair shift: {1000*split_unequal:.2f} meV")
print(f"10% unequal strain: z-pair fraction: {frac_unequal[2]:.4f}")
print(f"Miscut {miscut_deg:.0f} deg to [001]: z-pair shift: {1000*split_miscut:.2f} meV")
print(f"Miscut: z-pair fraction: {frac_miscut[2]:.4f}")
print(f"(111) normal mass from ellipsoid: {mass_normal:.4f} m_e")
print(f"(111) E00: {1000*e00(mass_normal):.1f} meV; kT/E00: {kt/e00(mass_normal):.3f}")
print(f"Depletion width: {1e9*width(barrier):.2f} nm")
print(f"(111) tunnelling exponent at band edge: {exponent_edge:.3f}")
print(f"(111) exponent at Fermi level: {exponent_fermi:.3f}")
print(f"(001) band-edge exponent, z pair: {wkb_exponent(m_long):.3f}")
print(f"(001) band-edge exponent, other four: {wkb_exponent(m_trans):.3f}")
print(f"Linear common band-edge shift: {1000*common_shift:.1f} meV")
print(f"Exponent change if barrier takes it all: {common_shift/e00(mass_normal):.3f}")
print(f"Exponent factor from mass change: {np.sqrt(mass_ratio):.4f}")
print(f"Peak contact field: {peak_field/1e8:.2f} MV/cm")
print(f"Image-force barrier lowering: {1000*image_lowering:.0f} meV")
print("all assertions hold")
```

Printed output:

```
Elastic constants C11, C12, C44: 166, 64, 80 GPa
Deformation potentials Xi_u, Xi_d: 9.0, 1.0 eV
Masses m_l, m_t: 0.92, 0.19 m_e
Relative permittivity: 11.7; lattice constant: 0.543 nm
Temperature: 300 K; kT: 25.85 meV
Donors: 1.0e+20 cm^-3; barrier: 0.60 eV
In-plane strain: 1.00 %
Normal strain, (111) film: -0.436 %
Normal strain, (001) film: -0.771 %
(111) diagonal strain d: 0.521 %
(111) shear strain s: -0.479 %
Operations kept, (111) and (001): 12, 16
Valley orbits, (111) film: [6]
Valley orbits, (001) film: [2, 4]
Valley orbits, unequal (111) strain: [2, 4]
Contact operations: 6; orbits: [3, 3]
Contact orbits with time reversal: [6]
Band model: plane waves: 137
Band model: unstrained minimum: 0.853 x 2pi/a
Band model: (111) spread below 1e-6 eV: True
Band model: compressed (111) below 1e-6 eV: True
Band model: (001) valley splitting: 170.6 meV
Band model: Xi_u: 9.64 eV
Band model: unequal-strain test split: -6.360 meV
Linear formula for the same split: -6.359 meV
Band model: common shift from shear: -5.43 meV
Band model: normal mass, no strain: 0.2502 m_e
Band model: normal mass, (111) strain: 0.2932 m_e
Density of states per valley Nc: 4.573e+18 cm^-3
(111) fraction in each valley: 0.1667
(111) Fermi level above band edge: 65.2 meV
(001) z-pair shift relative to others: -159.4 meV
(001) fraction in z pair: 0.9207
(001) Fermi level above lowest edge: 141.7 meV
10% unequal strain: z-pair shift: -5.93 meV
10% unequal strain: z-pair fraction: 0.3570
Miscut 4 deg to [001]: z-pair shift: -17.69 meV
Miscut: z-pair fraction: 0.4048
(111) normal mass from ellipsoid: 0.2583 m_e
(111) E00: 106.8 meV; kT/E00: 0.242
Depletion width: 2.79 nm
(111) tunnelling exponent at band edge: 5.618
(111) exponent at Fermi level: 4.799
(001) band-edge exponent, z pair: 10.603
(001) band-edge exponent, other four: 4.818
Linear common band-edge shift: 62.5 meV
Exponent change if barrier takes it all: 0.586
Exponent factor from mass change: 1.0824
Peak contact field: 4.31 MV/cm
Image-force barrier lowering: 230 meV
all assertions hold
```
